# Exact Scharfetter-Gummel Flux Between Radial Nodes with a Log-Linear Potential: a program that tests the result

```python
"""Scharfetter-Gummel flux for radial electron transport in cylindrical symmetry.

Result under test, for nodes r1 < r2 and potential linear in ln(r):
    K = r*J = q*mu*VT/Lam * [n2*B(Delta) - n1*B(-Delta)]
    Lam = ln(r2/r1), Delta = (psi2-psi1)/VT, B(x) = x/(exp(x)-1)
J: conventional current density, positive outward; n: electron density;
mu: mobility; VT = kT/q. K is constant between nodes without a source.
Example: ring-shaped a-IGZO transistor, n a sheet density, current I = 2*pi*K.
Device and material parameters are round, rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    small = np.abs(x) < 1e-5
    safe = np.where(small, 1.0, x)
    return np.where(small, 1 - x / 2 + x**2 / 12, safe / np.expm1(safe))


def log_flux(r1, r2, n1, n2, delta):
    """K/(q D) from the derived formula."""
    return float((n2 * bernoulli(delta) - n1 * bernoulli(-delta))
                 / np.log(r2 / r1))


def integrate_transport(r1, r2, n1, slope):
    """Integrate dn/dr = n du/dr + k/r; return parts a, b of n = a + k*b."""
    sol = solve_ivp(lambda r, y: [slope(r) * y[0], slope(r) * y[1] + 1 / r],
                    (r1, r2), [n1, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-14)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def direct_flux(r1, r2, n1, n2, slope):
    a, b = integrate_transport(r1, r2, n1, slope)
    return (n2 - a) / b


# Flux formula against integration of the transport equation in r
worst_flux = 0.0
for r1, r2, n1, n2, delta in [(1, 3, 1, .9, 3.9), (1, 3, .2, 2, -5),
                              (1, 1.1, 1, 3, .7), (1e-4, 1, 1, 2, 2),
                              (2, 5, 1, 4, 0), (1, 3, 1, .5, 40),
                              (1, 3, 1, .5, -40)]:
    lam = np.log(r2 / r1)
    numeric = direct_flux(r1, r2, n1, n2, lambda r: delta / lam / r)
    formula = log_flux(r1, r2, n1, n2, delta)
    worst_flux = max(worst_flux, abs(formula / numeric - 1))
assert worst_flux < 1e-7

# Limits: diffusion, equilibrium, upwinding; each against integration
lam = np.log(3.0)
assert abs(direct_flux(1, 3, 1, 2, lambda r: 0.0) - 1 / lam) < 1e-8
assert abs(direct_flux(1, 3, 1, np.exp(3), lambda r: 3 / lam / r)) < 1e-7
assert abs(log_flux(1, 3, 1, np.exp(3), 3)) < 1e-12
upwind = direct_flux(1, 3, 1, .5, lambda r: 40 / lam / r)
assert abs(upwind / (-40 / lam) - 1) < 1e-7
downwind = direct_flux(1, 3, 1, .5, lambda r: -40 / lam / r)
assert abs(downwind / (40 * .5 / lam) - 1) < 1e-7

# Charge-free Poisson equation on a uniform radial grid gives the logarithm
r = np.linspace(1, 3, 401)
face = (r[1:] + r[:-1]) / 2
matrix = np.eye(r.size)
for j in range(1, r.size - 1):
    matrix[j, j - 1:j + 2] = face[j - 1], -face[j - 1] - face[j], face[j]
rhs = np.zeros(r.size)
rhs[-1] = 1
potential = np.linalg.solve(matrix, rhs)
poisson_error = np.max(np.abs(potential - np.log(r) / np.log(3)))
assert poisson_error < 1e-5
assert abs(potential[200] - 0.5) > 0.1

# Midpoint planar flux: leading curvature error from integrated true flux
r1, r2 = 0.95, 1.05
true_k = direct_flux(r1, r2, 1, .4, lambda r: 1.5 / np.log(r2 / r1) / r)
planar_k = float(.4 * bernoulli(1.5) - bernoulli(-1.5)) / (r2 - r1)
curvature_excess = planar_k / true_k - 1
assert abs(curvature_excess / ((r2 - r1)**2 / 12) - 1) < 0.003


# Finite-volume use with uniform source: compare with analytic solution
def source_error(r, a=3.0, source=1.0):
    """Largest node error on mesh r from 1 to 3, with du/d(ln r) = a."""
    length = np.log(r[1:] / r[:-1])
    right = bernoulli(a * length) / length
    left = bernoulli(-a * length) / length
    face = (r[1:] + r[:-1]) / 2
    m = np.eye(r.size)
    b = np.zeros(r.size)
    b[0], b[-1] = 1.0, 0.5
    for j in range(1, r.size - 1):
        m[j, j - 1:j + 2] = left[j - 1], -left[j] - right[j - 1], right[j]
        b[j] = -source * (face[j]**2 - face[j - 1]**2) / 2
    c = -source / (4 - 2 * a)
    coefficients = np.linalg.solve([[1, 1], [1, 3**a]], [1 - c, .5 - 9 * c])
    exact = c * r**2 + coefficients[0] + coefficients[1] * r**a
    return np.max(np.abs(np.linalg.solve(m, b) - exact))


# Equal steps in ln r: second order. Equal steps in r: the leading flux error
# is the same at every face and cancels in the balance, giving fourth order
# here, where the densities at both ends are fixed.
log_errors = [source_error(np.geomspace(1, 3, n + 1)) for n in (20, 40)]
even_errors = [source_error(np.linspace(1, 3, n + 1)) for n in (20, 40)]
log_ratio = log_errors[0] / log_errors[1]
even_ratio = even_errors[0] / even_errors[1]
assert 3.5 < log_ratio < 4.5
assert 15 < even_ratio < 17

# Worked example: lengths in cm, capacitance in F/cm2, densities in cm^-2
q, temperature = const.e, 300.0
vt = const.k * temperature / q
eps0 = const.epsilon_0 / 100
r_in, r_out = 20e-4, 60e-4
film, oxide = 10e-7, 100e-7
mobility, overdrive, drain = 10.0, 1.0, 0.1
eps_oxide, eps_film = 3.9, 10.0
cap = eps_oxide * eps0 / oxide
lam = np.log(r_out / r_in)
delta = drain / vt
n_in = cap * overdrive / q
n_out = cap * (overdrive - drain) / q
prefactor = q * mobility * vt
k_log = prefactor * log_flux(r_in, r_out, n_in, n_out, delta)
current = 2 * np.pi * k_log
r_mid = (r_in + r_out) / 2
k_planar = prefactor * r_mid / (r_out - r_in) * float(
    n_out * bernoulli(delta) - n_in * bernoulli(-delta))
r_geo = np.sqrt(r_in * r_out)
n_geo = n_in + (n_out - n_in) * ((r_geo / r_in)**(delta / lam) - 1) \
    / np.expm1(delta)
a, b = integrate_transport(r_in, r_geo, 1.0, lambda r: delta / lam / r)
assert abs((a + k_log / prefactor / n_in * b) / (n_geo / n_in) - 1) < 1e-7

# A potential linear in r: general integral against direct integration
slope = delta / (r_out - r_in)
integral = quad(lambda r: np.exp(-slope * (r - r_in)) / r, r_in, r_out)[0]
k_linear = prefactor * (n_out * np.exp(-delta) - n_in) / integral
k_check = prefactor * n_in * direct_flux(r_in, r_out, 1.0, n_out / n_in,
                                         lambda r: slope)
assert abs(k_linear / k_check - 1) < 1e-7
assert abs(k_linear / k_log - 1) > 0.05


# Gate-controlled ring: solve node potentials so that all fluxes agree
def mesh_flux(intervals):
    def fluxes(inner):
        psi = np.concatenate(([0.0], inner, [drain]))
        density = 1 - psi / overdrive
        step = np.diff(psi) / vt
        return (density[1:] * bernoulli(step)
                - density[:-1] * bernoulli(-step)) * intervals / lam
    inner = np.linspace(0, drain, intervals + 1)[1:-1]
    if intervals > 1:
        inner = fsolve(lambda p: np.diff(fluxes(p)), inner, xtol=1e-12)
    result = fluxes(inner)
    assert np.ptp(result) < 1e-8 * abs(result[0])
    return prefactor * n_in * result[0]


k_channel = -mobility * cap * ((overdrive + vt) * drain - drain**2 / 2) / lam
mesh_sizes = [1, 2, 4, 8, 16]
mesh_errors = [mesh_flux(size) / k_channel - 1 for size in mesh_sizes]
error_constant = drain**2 / (12 * vt * (overdrive - drain / 2 + vt))
assert 3.8 < mesh_errors[3] / mesh_errors[4] < 4.2
assert abs(mesh_errors[4] * 16**2 / error_constant - 1) < 0.03

# Charge spread through film depth: Boltzmann electrons, zero field at back
beta = q * n_in * film / (2 * eps_film * eps0 * vt)
x_depth = brentq(lambda x: x * np.tan(x) - beta, 1e-6, 1.5)
depth = solve_ivp(lambda z, y: [y[1], 2 * x_depth**2 * np.exp(y[0])],
                  (0, 1), [0, 0], rtol=1e-10, atol=1e-12)
assert abs(depth.y[1, -1] / (2 * beta) - 1) < 1e-7
assert abs(depth.y[0, -1] + 2 * np.log(np.cos(x_depth))) < 1e-7
n_surface = 2 * eps_film * eps0 * vt * x_depth**2 \
    / (q * film**2 * np.cos(x_depth)**2)
depth_factor = (2 / x_depth + 2 * np.tan(x_depth)) \
    / (1 / x_depth + 1 / (np.sin(x_depth) * np.cos(x_depth)))
diffusion_share = vt / (overdrive - drain / 2 + vt)

# Degeneracy and band-tail trapping at the largest electron density
mass_ratio, tail_density, tail_width = 0.34, 1.5e20, 0.013
band_density = 2 * (2 * np.pi * mass_ratio * const.m_e * const.k
                    * temperature / const.h**2)**1.5 * 1e-6


def free_density(eta):
    return band_density * 4 / np.sqrt(np.pi) * quad(
        lambda y: y**2 / (1 + np.exp(y**2 - eta)), 0, 8)[0]


def total_density(eta):
    tail = quad(lambda e: tail_density * np.exp(-e / tail_width)
                / (1 + np.exp(-e / vt - eta)), 0, 0.4)[0]
    return free_density(eta) + tail


def einstein_factor(density, eta):
    return density(eta) * 0.002 / (density(eta + .001) - density(eta - .001))


eta_free = brentq(lambda e: free_density(e) - n_surface, -12, 5)
eta_in = brentq(lambda e: total_density(e) - n_surface, -12, 5)
eta_out = brentq(lambda e: total_density(e) - n_surface * n_out / n_in, -12, 5)
factor_free = einstein_factor(free_density, eta_free)
factor_tail = einstein_factor(total_density, eta_in)
free_share_in = free_density(eta_in) / total_density(eta_in)
free_share_out = free_density(eta_out) / total_density(eta_out)

# Other neglected effects
exponent, activation, contact = 0.2, 0.020, 50.0
weighted = quad(lambda p: (overdrive - p + vt)
                * (1 - p / overdrive)**exponent, 0, drain)[0]
plain = quad(lambda p: overdrive - p + vt, 0, drain)[0]
mobility_effect = weighted / plain - 1
warm = temperature + 10
thermal_effect = np.exp(activation * q / const.k
                        * (1 / temperature - 1 / warm)) - 1
contact_resistance = contact / (2 * np.pi) * (1 / r_in + 1 / r_out)
contact_share = contact_resistance * abs(current) / drain
field = drain / (lam * r_in)
screening = np.sqrt(eps_film / eps_oxide * film * oxide)

print(f"Largest relative flux-test difference: {worst_flux:.1e}")
print(f"Largest Poisson-test difference: {poisson_error:.1e}")
print(f"Source test, equal ln r steps, 20 and 40 intervals: "
      f"{log_errors[0]:.3e}, {log_errors[1]:.3e}; ratio {log_ratio:.3f}")
print(f"Source test, equal r steps, 20 and 40 intervals: "
      f"{even_errors[0]:.3e}, {even_errors[1]:.3e}; ratio {even_ratio:.3f}")
print(f"Planar excess at spacing/radius 0.1: {100*curvature_excess:.4f} %")
print(f"Inner, outer radius: {r_in*1e4:.0f}, {r_out*1e4:.0f} um")
print(f"Film, oxide thickness: {film*1e7:.0f}, {oxide*1e7:.0f} nm")
print(f"Relative permittivity film, oxide: {eps_film:.1f}, {eps_oxide:.1f}")
print(f"Temperature: {temperature:.0f} K; mobility: {mobility:.0f} cm2/Vs")
print(f"Overdrive, electrostatic potential difference: {overdrive:.1f}, {drain:.1f} V")
print(f"Thermal voltage: {vt*1e3:.3f} mV")
print(f"Gate capacitance: {cap*1e9:.3f} nF/cm2")
print(f"Sheet density inner, outer: {n_in:.4e}, {n_out:.4e} cm^-2")
print(f"Log radius ratio: {lam:.5f}; Delta: {delta:.4f}")
print(f"B(Delta), B(-Delta): {float(bernoulli(delta)):.5f}, "
      f"{float(bernoulli(-delta)):.5f}")
print(f"Prefactor q mu VT: {prefactor:.4e} A cm2")
print(f"K, log formula: {k_log*1e9:.3f} nA per radian")
print(f"Total current: {current*1e9:.2f} nA = {current*1e6:.4f} uA")
print(f"Sheet current density inner, outer: {k_log/r_in*1e6:.3f}, "
      f"{k_log/r_out*1e6:.3f} uA/cm")
print(f"Geometric mean radius: {r_geo*1e4:.2f} um; density: {n_geo:.4e} cm^-2")
print(f"K, planar midpoint: {k_planar*1e9:.3f} nA per radian; "
      f"excess {100*(k_planar/k_log-1):.2f} %")
print(f"K, potential linear in r: {k_linear*1e9:.3f} nA per radian; "
      f"difference {100*(k_linear/k_log-1):.2f} %")
print(f"K, gradual-channel model: {k_channel*1e9:.3f} nA per radian; "
      f"total {2*np.pi*k_channel*1e9:.2f} nA")
for size, error in zip(mesh_sizes, mesh_errors):
    print(f"Mesh error with {size} intervals: {100*error:.4f} %")
print(f"Predicted error times N squared: {100*error_constant:.3f} %")
print(f"Diffusion share of channel current: {100*diffusion_share:.2f} %")
print(f"Surface electron density: {n_surface:.3e} cm^-3")
print(f"Classical depth-spread diffusion factor: {depth_factor:.3f}; "
      f"current effect {100*diffusion_share*(depth_factor-1):.2f} %")
print(f"Effective mass ratio: {mass_ratio:.2f}; "
      f"band density: {band_density:.3e} cm^-3")
print(f"Tail density: {tail_density:.1e} cm^-3 eV^-1; "
      f"width: {tail_width*1e3:.0f} meV")
print(f"Einstein factor free, with tail: {factor_free:.4f}, {factor_tail:.4f}")
print(f"Free fraction at inner, outer density: {free_share_in:.4f}, "
      f"{free_share_out:.4f}; change {100*(free_share_out/free_share_in-1):.2f} %")
print(f"Mobility exponent {exponent:.1f}: current effect "
      f"{100*mobility_effect:.2f} %")
print(f"Activation {activation*1e3:.0f} meV, 10 K warmer: mobility effect "
      f"{100*thermal_effect:.2f} %")
print(f"Contact {contact:.0f} ohm cm: resistance {contact_resistance/1e3:.2f} "
      f"kohm; voltage drop / potential difference {100*contact_share:.2f} %")
print(f"Largest lateral field, log-linear potential: {field*1e-6:.2e} MV/cm; "
      f"drift speed {mobility*field:.0f} cm/s")
print(f"Oxide field from overdrive: {overdrive/oxide*1e-6:.2f} MV/cm")
print(f"Rough lateral screening length (thin-oxide formula, oxide not thin here): {screening*1e7:.1f} nm")
print("success")
```

Running it gives:

```
Largest relative flux-test difference: 4.0e-12
Largest Poisson-test difference: 2.2e-07
Source test, equal ln r steps, 20 and 40 intervals: 7.683e-04, 1.920e-04; ratio 4.002
Source test, equal r steps, 20 and 40 intervals: 5.790e-07, 3.645e-08; ratio 15.884
Planar excess at spacing/radius 0.1: 0.0835 %
Inner, outer radius: 20, 60 um
Film, oxide thickness: 10, 100 nm
Relative permittivity film, oxide: 10.0, 3.9
Temperature: 300 K; mobility: 10 cm2/Vs
Overdrive, electrostatic potential difference: 1.0, 0.1 V
Thermal voltage: 25.852 mV
Gate capacitance: 34.531 nF/cm2
Sheet density inner, outer: 2.1553e+11, 1.9397e+11 cm^-2
Log radius ratio: 1.09861; Delta: 3.8682
B(Delta), B(-Delta): 0.08256, 3.95073
Prefactor q mu VT: 4.1419e-20 A cm2
K, log formula: -31.499 nA per radian
Total current: -197.91 nA = -0.1979 uA
Sheet current density inner, outer: -15.749, -5.250 uA/cm
Geometric mean radius: 34.64 um; density: 2.1281e+11 cm^-2
K, planar midpoint: -34.605 nA per radian; excess 9.86 %
K, potential linear in r: -23.829 nA per radian; difference -24.35 %
K, gradual-channel model: -30.673 nA per radian; total -192.72 nA
Mesh error with 1 intervals: 2.6933 %
Mesh error with 2 intervals: 0.7798 %
Mesh error with 4 intervals: 0.2038 %
Mesh error with 8 intervals: 0.0515 %
Mesh error with 16 intervals: 0.0129 %
Predicted error times N squared: 3.303 %
Diffusion share of channel current: 2.65 %
Surface electron density: 3.333e+17 cm^-3
Classical depth-spread diffusion factor: 1.378; current effect 1.00 %
Effective mass ratio: 0.34; band density: 4.975e+18 cm^-3
Tail density: 1.5e+20 cm^-3 eV^-1; width: 13 meV
Einstein factor free, with tail: 1.0236, 1.0547
Free fraction at inner, outer density: 0.5904, 0.5880; change -0.41 %
Mobility exponent 0.2: current effect -1.01 %
Activation 20 meV, 10 K warmer: mobility effect 2.53 %
Contact 50 ohm cm: resistance 5.31 kohm; voltage drop / potential difference 1.05 %
Largest lateral field, log-linear potential: 4.55e-05 MV/cm; drift speed 455 cm/s
Oxide field from overdrive: 0.10 MV/cm
Rough lateral screening length (thin-oxide formula, oxide not thin here): 50.6 nm
success
```
